# Mean barrier height, the triangular tunnel barrier and Simmons' correction factor: a numerical check

```python
# Result under test: for a triangular barrier phi(x) = phi0*(1 - x/w) the WKB
# exponent G = 2*integral(kappa dx), kappa = sqrt(2*m*phi)/hbar, is overestimated
# by the factor 3/(2*sqrt(2)) when sqrt(phi) is replaced by sqrt(mean phi).
# beta  = mean(sqrt(phi))/sqrt(mean(phi)): exact correction factor.
# beta2 = 1 - variance(phi)/(8*mean(phi)^2): Simmons' second-order factor.
# Units inside: eV, nm, V/nm (1 V/nm = 10 MV/cm). phi0: barrier height,
# w: barrier width at the electron's energy, m: tunnelling mass.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy

phi0 = 3.0            # eV
mass = 0.4            # electron masses
field = 1.0           # V/nm
oxide = 5.0           # nm
emitter_energy = 0.2  # eV, kinetic energy in the emitter
collector_step = 1.0  # eV, downward band step behind the oxide
eps_optical = 2.2     # relative permittivity for the image force
gap = 9.0             # eV, oxide band gap
width = phi0 / field


def k_squared_per_ev(m):
    """2*m/hbar^2 in 1/(eV nm^2)."""
    return 2 * m * const.m_e * const.e / const.hbar**2 * 1e-18


def average(func, a, b):
    return quad(func, a, b, epsabs=1e-11, epsrel=1e-11, limit=300)[0] / (b - a)


def wkb_exponent(profile, a, b, m=mass):
    root = lambda x: np.sqrt(k_squared_per_ev(m) * max(profile(x), 0.0))
    return 2 * (b - a) * average(root, a, b)


def mean_exponent(profile, a, b, m=mass):
    return 2 * (b - a) * np.sqrt(k_squared_per_ev(m) * average(profile, a, b))


def factors(profile, a, b):
    """Exact and second-order correction factors from their definitions."""
    mean = average(profile, a, b)
    root = average(lambda x: np.sqrt(max(profile(x), 0.0)), a, b)
    variance = average(lambda x: (profile(x) - mean)**2, a, b)
    return root / np.sqrt(mean), 1 - variance / (8 * mean**2)


def triangle(x):
    return phi0 - field * x


# Triangular barrier: quadrature against the closed forms
G = wkb_exponent(triangle, 0, width)
G_mean = mean_exponent(triangle, 0, width)
beta, beta2 = factors(triangle, 0, width)
G_simmons = beta2 * G_mean
kappa0 = np.sqrt(k_squared_per_ev(mass) * phi0)
assert abs(G / (4 / 3 * kappa0 * width) - 1) < 1e-7
assert abs(G_mean / G - 3 / (2 * np.sqrt(2))) < 1e-7
assert abs(beta - 2 * np.sqrt(2) / 3) < 1e-7
assert abs(beta2 - 23 / 24) < 1e-9
root_mean = average(lambda x: np.sqrt(max(triangle(x) / phi0, 0)), 0, width)
root_variance = average(
    lambda x: (np.sqrt(max(triangle(x) / phi0, 0)) - root_mean)**2, 0, width)
assert abs(root_variance - 1 / 18) < 1e-7

# Series of beta in even powers of the relative deviation u, uniform on [-1, 1]
coefficient, total, partial = 1.0, 0.0, {}
for n in range(4001):
    if n % 2 == 0:
        total += coefficient / (n + 1)
        partial[n] = total
    coefficient *= (0.5 - n) / (n + 1)
assert abs(partial[4000] - beta) < 2e-6   # tail falls as order^(-3/2)
assert abs(partial[4] - (1 - 1 / 24 - 1 / 128)) < 1e-12
assert abs(partial[6] - partial[4] + 3 / 1024) < 1e-12


def remainder(u):
    return np.sqrt(max(1 + u, 0)) - (1 + u / 2 - u**2 / 8)


low_half = 0.5 * average(remainder, -1, 0)
high_half = 0.5 * average(remainder, 0, 1)
assert low_half < 0 < high_half and abs(low_half) > high_half
assert abs(low_half + high_half - (beta - beta2)) < 1e-7

# Trapezoids: one end at phi0, the other lowered by the voltage drop
trapezoids = []
for drop in (1.0, 2.0, 3.0):
    exact, second = factors(lambda s: phi0 - drop * s, 0, 1)
    delta = drop / (2 * phi0 - drop)
    closed = ((1 + delta)**1.5 - (1 - delta)**1.5) / (3 * delta)
    assert abs(exact - closed) < 1e-7
    assert abs(second - (1 - delta**2 / 24)) < 1e-9
    trapezoids.append((drop, delta, exact, second))
scan = [factors(lambda s: phi0 - d * s, 0, 1)[0] for d in np.linspace(0.1, 3, 30)]
assert np.all(np.diff(scan) < 0)

# Apparent mass and field if the mean-height exponent is forced to equal G
mass_fit = brentq(lambda m: mean_exponent(triangle, 0, width, m) - G, 0.1, 1)
field_fit = brentq(
    lambda f: mean_exponent(lambda x: phi0 - f * x, 0, phi0 / f) - G, 0.5, 2)
assert abs(mass_fit / mass - 8 / 9) < 1e-6
assert abs(field_fit / field - 3 / (2 * np.sqrt(2))) < 1e-6


def transmission(f, thickness=None):
    """Exact transmission; without thickness the ramp continues for ever."""
    K = k_squared_per_ev(mass)
    a = (K * f)**(1 / 3)
    turning = phi0 / f
    if thickness is None:
        c_ai, c_bi, flux = 1j, 1.0, a / np.pi
    else:
        ai, aip, bi, bip = airy(a * (turning - thickness))
        k_out = np.sqrt(K * (f * thickness - phi0 + collector_step))
        c_ai, c_bi = np.linalg.solve(
            np.array([[ai, bi], [-a * aip, -a * bip]], dtype=complex),
            np.array([1.0, 1j * k_out]))
        flux = k_out
    ai, aip, bi, bip = airy(a * turning)
    psi = c_ai * ai + c_bi * bi
    slope = -a * (c_ai * aip + c_bi * bip)
    k_in = np.sqrt(K * emitter_energy)
    assert abs((np.conj(psi) * slope).imag / flux - 1) < 1e-4  # flux conserved
    incident = (psi + slope / (1j * k_in)) / 2
    return flux / (k_in * abs(incident)**2)


# Exact transmission at two fields decides between the two exponents
T_full = transmission(field)
T_half = transmission(field / 2)
log_change = np.log(T_full / T_half)
G_half = wkb_exponent(lambda x: phi0 - field / 2 * x, 0, 2 * width)
G_mean_half = mean_exponent(lambda x: phi0 - field / 2 * x, 0, 2 * width)
assert abs(log_change / (G_half - G) - 1) < 2e-3   # next order of WKB
assert (G_mean_half - G_mean) / log_change > 1.05
prefactor = T_full * np.exp(G)
prefactor_formula = (4 * np.sqrt(emitter_energy * phi0)
                     / (emitter_energy + phi0))
assert abs(prefactor / prefactor_formula - 1) < 0.04   # order 1/G
reflection_factor = transmission(field, oxide) / T_full

# Image force with an ideal-metal emitter
image = const.e / (16 * np.pi * const.epsilon_0 * eps_optical) * 1e9  # eV nm
disc = np.sqrt(phi0**2 - 4 * field * image)
x1, x2 = (phi0 - disc) / (2 * field), (phi0 + disc) / (2 * field)


def rounded(x):
    return phi0 - field * x - image / x


G_image = wkb_exponent(rounded, x1, x2)
beta_image, beta2_image = factors(rounded, x1, x2)
peak = max(rounded(x) for x in np.linspace(x1, x2, 20001))
assert abs((phi0 - peak) - 2 * np.sqrt(image * field)) < 1e-5
assert beta < beta_image < 1

# Two-band dispersion in the gap, same band-edge mass
G_gap = wkb_exponent(lambda x: triangle(x) * (1 - triangle(x) / gap), 0, width)


def thermal_factor(temperature):
    """Current at temperature over current at 0 K, metal-like emitter."""
    kT = const.k * temperature / const.e
    weight = lambda E: np.exp(G - G * (1 - E / phi0)**1.5)
    hot = quad(lambda E: kT * np.logaddexp(0, -E / kT) * weight(E),
               -phi0, 0.9 * phi0, points=[0.0], limit=300)[0]
    cold = quad(lambda E: -E * weight(E), -phi0, 0, limit=300)[0]
    y = np.pi * 1.5 * G / phi0 * kT
    assert abs(hot / cold / (y / np.sin(y)) - 1) < 0.03  # linearized exponent
    return hot / cold


thermal = {t: thermal_factor(t) for t in (300, 358)}
assert field * oxide > phi0   # the barrier ends inside the oxide

print(f"barrier height: {phi0:.1f} eV")
print(f"tunnelling mass: {mass:.2f} electron masses")
print(f"field: {10 * field:.1f} MV/cm")
print(f"oxide thickness: {oxide:.1f} nm")
print(f"voltage drop over oxide: {field * oxide:.1f} V")
print(f"triangle width w: {width:.2f} nm")
print(f"kappa at the barrier top: {kappa0:.3f} 1/nm")
print(f"exponent G, WKB integral: {G:.3f}")
print(f"exponent G_mean, mean height: {G_mean:.3f}")
print(f"exponent with Simmons beta2: {G_simmons:.3f}")
print(f"ratio G_mean/G: {G_mean / G:.5f}")
print(f"overestimate, mean height: {100 * (G_mean / G - 1):.2f} %")
print(f"overestimate, with beta2: {100 * (G_simmons / G - 1):.2f} %")
print(f"exact beta: {beta:.5f}")
print(f"Simmons beta2: {beta2:.5f}")
print(f"variance of sqrt(phi/phi0): {root_variance:.5f}")
for order in (2, 4, 6, 4000):
    print(f"beta series through order {order}: {partial[order]:.5f}")
print(f"remainder beyond order 2, low half: {low_half:.5f}")
print(f"remainder beyond order 2, high half: {high_half:.5f}")
print(f"exp(G_mean - G), transmission too small by: {np.exp(G_mean - G):.2f}")
print(f"same with Simmons beta2: {np.exp(G_simmons - G):.2f}")
print(f"apparent mass: {mass_fit:.4f} electron masses")
print(f"apparent/true mass: {mass_fit / mass:.4f}")
print(f"field needed by mean-height formula: {10 * field_fit:.2f} MV/cm")
for drop, delta, exact, second in trapezoids:
    print(f"drop {drop:.0f} V: delta {delta:.3f}, beta {exact:.5f}, "
          f"beta2 {second:.5f}, mean-height excess {100 * (1 / exact - 1):.2f} %")
print(f"emitter kinetic energy: {emitter_energy:.1f} eV")
print(f"exact transmission at {10 * field:.0f} MV/cm: {T_full:.3e}")
print(f"exact transmission at {5 * field:.0f} MV/cm: {T_half:.3e}")
print(f"log of their ratio, exact: {log_change:.3f}")
print(f"log of their ratio, from G: {G_half - G:.3f}")
print(f"log of their ratio, from G_mean: {G_mean_half - G_mean:.3f}")
print(f"prefactor T*exp(G), exact: {prefactor:.3f}")
print(f"prefactor, leading formula: {prefactor_formula:.3f}")
print(f"optical permittivity (relative): {eps_optical:.1f}")
print(f"image-force lowering of the peak: {phi0 - peak:.3f} eV")
print(f"exponent with image force: {G_image:.3f}")
print(f"exponent change by image force: {100 * (G_image / G - 1):.1f} %")
print(f"transmission factor by image force, exponent only: {np.exp(G - G_image):.1f}")
print(f"rounded barrier: beta {beta_image:.4f}, beta2 {beta2_image:.4f}")
print(f"mean-height excess, rounded: {100 * (1 / beta_image - 1):.2f} %")
print(f"oxide gap: {gap:.1f} eV")
print(f"exponent with two-band dispersion: {G_gap:.3f}")
print(f"exponent change by dispersion: {100 * (G_gap / G - 1):.1f} %")
for t, value in thermal.items():
    print(f"thermal current factor at {t} K: {value:.3f}")
print(f"band step behind oxide: {collector_step:.1f} eV")
print(f"transmission factor by exit reflection: {reflection_factor:.3f}")
print("OK")
```

It prints:

```
barrier height: 3.0 eV
tunnelling mass: 0.40 electron masses
field: 10.0 MV/cm
oxide thickness: 5.0 nm
voltage drop over oxide: 5.0 V
triangle width w: 3.00 nm
kappa at the barrier top: 5.612 1/nm
exponent G, WKB integral: 22.449
exponent G_mean, mean height: 23.810
exponent with Simmons beta2: 22.818
ratio G_mean/G: 1.06066
overestimate, mean height: 6.07 %
overestimate, with beta2: 1.65 %
exact beta: 0.94281
Simmons beta2: 0.95833
variance of sqrt(phi/phi0): 0.05556
beta series through order 2: 0.95833
beta series through order 4: 0.95052
beta series through order 6: 0.94759
beta series through order 4000: 0.94281
remainder beyond order 2, low half: -0.02083
remainder beyond order 2, high half: 0.00531
exp(G_mean - G), transmission too small by: 3.90
same with Simmons beta2: 1.45
apparent mass: 0.3556 electron masses
apparent/true mass: 0.8889
field needed by mean-height formula: 10.61 MV/cm
drop 1 V: delta 0.200, beta 0.99832, beta2 0.99833, mean-height excess 0.17 %
drop 2 V: delta 0.500, beta 0.98904, beta2 0.98958, mean-height excess 1.11 %
drop 3 V: delta 1.000, beta 0.94281, beta2 0.95833, mean-height excess 6.07 %
emitter kinetic energy: 0.2 eV
exact transmission at 10 MV/cm: 1.753e-10
exact transmission at 5 MV/cm: 3.096e-20
log of their ratio, exact: 22.457
log of their ratio, from G: 22.449
log of their ratio, from G_mean: 23.810
prefactor T*exp(G), exact: 0.984
prefactor, leading formula: 0.968
optical permittivity (relative): 2.2
image-force lowering of the peak: 0.809 eV
exponent with image force: 20.059
exponent change by image force: -10.6 %
transmission factor by image force, exponent only: 10.9
rounded barrier: beta 0.9489, beta2 0.9645
mean-height excess, rounded: 5.39 %
oxide gap: 9.0 eV
exponent with two-band dispersion: 20.049
exponent change by dispersion: -10.7 %
thermal current factor at 300 K: 1.159
thermal current factor at 358 K: 1.237
band step behind oxide: 1.0 eV
transmission factor by exit reflection: 1.079
OK
```
